# Trap-assisted electron tunnelling through a rectangular barrier: a numerical check

```python
# Two-step trap-assisted tunnelling through a rectangular barrier 0<x<d.
# Under test: I/e = R (fL-fR), R = P1 P2/(P1+P2); the optimum trap position obeys
# P1/P2 = beta1/beta2 (beta1=-dlnP1/dx, beta2=+dlnP2/dx). For P1=nu1 exp(-2 kap x),
# P2=nu2 exp(-2 kap (d-x)): x*=d/2+ln(nu1/nu2)/(4 kap), Rmax=sqrt(nu1 nu2)exp(-kap d)/2,
# decay constant kap against 2 kap for direct tunnelling at the same energy.
# Symbols: trap level E=0, Phi barrier height above it, E1,E2 electrode kinetic
# energies, c=hbar^2/2m, kap=sqrt(Phi/c), k_i=sqrt(E_i/c), Gamma=hbar(P1+P2).
# Units eV, nm, s. One spin, zero-range trap (delta well in 1D, point trap in 3D).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0

hbar = sc.hbar/sc.e
mass, Phi, E1, E2, d0, d1 = 0.5, 2.0, 5.0, 0.5, 2.5, 3.0
c = sc.hbar**2/(2*mass*sc.m_e)/sc.e*1e18
kap, k1, k2 = np.sqrt(Phi/c), np.sqrt(E1/c), np.sqrt(E2/c)
gx, gw = np.polynomial.legendre.leggauss(400)
def nodes(a, b): return 0.5*(b-a)*gx+0.5*(a+b), 0.5*(b-a)*gw
def out(label, val, unit): print(f"{label} = {val:.6g} {unit}")
def argmax(f, a, b):
    r = minimize_scalar(lambda x: -np.log(f(x)), bounds=(a, b), method='bounded',
                        options={'xatol': 1e-8})
    return r.x, float(np.exp(-r.fun))
def slope(y0, y1): return np.log(y0/y1)/(d1-d0)

nu = lambda k: 8*c*k*kap**3/(k*k+kap*kap)/hbar
nu1, nu2 = nu(k1), nu(k2)
P1 = lambda x: nu1*np.exp(-2*kap*x)
P2 = lambda x, d: nu2*np.exp(-2*kap*(d-x))
R = lambda x, d: P1(x)*P2(x, d)/(P1(x)+P2(x, d))
xstar = lambda d: d/2+np.log(nu1/nu2)/(4*kap)
Rmax = lambda d: 0.5*np.sqrt(nu1*nu2)*np.exp(-kap*d)
for l, v, u in [("m/m_e", mass, ""), ("Phi", Phi, "eV"), ("E1", E1, "eV"), ("E2", E2, "eV"),
                ("d0", d0, "nm"), ("d1", d1, "nm"), ("c", c, "eV nm^2"), ("kappa", kap, "1/nm"),
                ("k1", k1, "1/nm"), ("k2", k2, "1/nm"), ("nu1", nu1, "1/s"), ("nu2", nu2, "1/s")]:
    out(l, v, u)

# stochastic simulation with capture from and emission to both electrodes
rng = np.random.default_rng(1)
a, b, fL, fR, N = 1.0, 0.3, 0.8, 0.25, 1000000
rin, rout = a*fL+b*fR, a*(1-fL)+b*(1-fR)
t = rng.exponential(1/rin, N)+rng.exponential(1/rout, N)
net = (rng.random(N) < a*fL/rin)*1.0-(rng.random(N) < a*(1-fL)/rout)*1.0
Imc = net.sum()/t.sum()
sig = np.std(net-Imc*t)/np.sqrt(N)/t.mean()
Iform = a*b/(a+b)*(fL-fR)
assert abs(Imc-Iform) < 5*sig
print(f"simulation inputs: P1={a}, P2={b} (rate units), fL={fL}, fR={fR}")
print(f"flux simulated = {Imc:.5f} +- {sig:.5f}, formula = {Iform:.5f} rate units")

# exact 1D scattering: incoming amplitude for unit transmitted amplitude
def amp(q1, q2, ka, x0, d, g):
    p, dp = 1.0+0j, 1j*q2
    for L, kick in ((d-x0, g), (x0, 0.0)):
        ch, sh = np.cosh(ka*L), np.sinh(ka*L)
        p, dp = ch*p-sh/ka*dp, -ka*sh*p+ch*dp
        dp = dp+2*kick*p
    return 0.5*(p+dp/(1j*q1))
def ampE(E, x0, d, g=kap):
    return amp(np.sqrt((E+E1+0j)/c), np.sqrt((E+E2+0j)/c), np.sqrt((Phi-E+0j)/c), x0, d, g)
def T(E, x0, d, g=kap): return np.sqrt((E+E2)/(E+E1))/abs(ampE(E, x0, d, g))**2
def pole(x0, d):
    E, h = 0j, 1e-6
    for _ in range(12):
        E -= ampE(E, x0, d)*2*h/(ampE(E+h, x0, d)-ampE(E-h, x0, d))
    return E.real, -2*E.imag
def landauer(x0, d, W, weight):
    Er, G = pole(x0, d)
    um = np.arcsinh(2*W/G)
    u, w = nodes(-um, um)
    E = Er+0.5*G*np.sinh(u)
    return np.sum(w*0.5*G*np.cosh(u)*T(E, x0, d)*weight(E))/(2*np.pi*hbar), G
W = 0.02
def Rexact(x0, d):
    I, G = landauer(x0, d, W, lambda E: 1.0)
    return I/(2/np.pi*np.arctan(2*W/G))
out("half-window W", W, "eV")
for x0 in (1.0, 1.25, 1.6):
    G = pole(x0, d0)[1]
    tol = 2*G*kap*d0/Phi   # level shift (below Gamma for these k_i) times d ln(rate)/dE ~ kap d/Phi
    assert abs(G/(hbar*(P1(x0)+P2(x0, d0)))-1) < tol
    assert abs(Rexact(x0, d0)/R(x0, d0)-1) < tol
    print(f"x={x0} nm: Gamma pole = {G:.5e} eV, R exact = {Rexact(x0, d0):.5e}, formula = {R(x0, d0):.5e} 1/s")

# finite temperature Landauer current
kT, muL, muR = sc.k*300/sc.e, 0.02, -0.03
df = lambda E: 1/(1+np.exp((E-muL)/kT))-1/(1+np.exp((E-muR)/kT))
IT, G = landauer(xstar(d0), d0, 0.4, df)
assert abs(IT/(Rmax(d0)*df(0.0))-1) < G/kT
print(f"300 K: kT={kT:.5f} eV, muL={muL} eV, muR={muR} eV, fL-fR={df(0.0):.5f}")
print(f"flux Landauer = {IT:.5e}, R(fL-fR) = {Rmax(d0)*df(0.0):.5e} 1/s")

# optimum position and thickness slopes from exact scattering
res = {}
for d in (d0, d1):
    xo, Ro = argmax(lambda x: Rexact(x, d), d/2-0.2, d/2+0.2)
    assert abs(xo-xstar(d)) < 2e-4 and abs(Ro/Rmax(d)-1) < 1e-3
    res[d] = Ro
    print(f"d={d} nm: x opt exact = {xo:.5f}, x* = {xstar(d):.5f} nm")
    print(f"d={d} nm: Rmax exact = {Ro:.5e}, formula = {Rmax(d):.5e} 1/s")
Er, G = pole(xstar(d0), d0)
assert abs(T(Er, xstar(d0), d0)-1) < 1e-3
out("x*-d/2", xstar(d0)-d0/2, "nm"); out("P1=P2 at x*, d0", P1(xstar(d0)), "1/s")
out("Gamma at x*, d0", G, "eV"); out("peak T at x*, d0", T(Er, xstar(d0), d0), "")
out("e Rmax at d0", sc.e*Rmax(d0)*1e9, "nA")
Td = {d: T(0.0, d/2, d, 0.0) for d in (d0, d1)}
T0 = 16*k1*k2*kap**2/((k1**2+kap**2)*(k2**2+kap**2))
assert abs(Td[d0]/(T0*np.exp(-2*kap*d0))-1) < 1e-8
s_opt, s_dir = slope(res[d0], res[d1]), slope(Td[d0], Td[d1])
assert abs(s_opt/kap-1) < 1e-3 and abs(s_dir/(2*kap)-1) < 1e-8
out("direct prefactor T0", T0, ""); out("direct T at d0", Td[d0], "")
out("slope optimal trap, exact", s_opt, "1/nm"); out("slope direct, exact", s_dir, "1/nm")
out("slope ratio", s_opt/s_dir, "")
print(f"decades per nm: trap {s_opt/np.log(10):.4f}, direct {s_dir/np.log(10):.4f}")
s_fix = slope(Rexact(1.0, d0), Rexact(1.0, d1))
assert abs(s_fix/(2*kap)-1) < 5e-3
out("slope trap fixed at x=1 nm, exact", s_fix, "1/nm")

# uniform trap distribution
gd = lambda u: np.arctan(np.sinh(u))
U = {}
for d in (d0, d1):
    U[d] = Rmax(d)*quad(lambda x: R(x, d)/Rmax(d), 0, d, points=[d/2], epsabs=1e-13)[0]
    f = 2*Rmax(d)*(gd(2*kap*xstar(d))+gd(2*kap*(d-xstar(d))))/(4*kap)
    assert abs(U[d]/f-1) < 1e-9
assert abs(slope(U[d0], U[d1])/kap-1) < 1e-4
assert abs(U[d0]/Rmax(d0)/(np.pi/(2*kap))-1) < 1e-4
out("int R dx at d0 (1D)", U[d0], "nm/s"); out("effective width pi/(2 kappa)", np.pi/(2*kap), "nm")
out("slope uniform traps (1D)", slope(U[d0], U[d1]), "1/nm")

# inelastic capture: unequal decay constants
Phi_in = 1.5
ka = np.sqrt(Phi_in/c)
rin_ = {}
for d in (d0, d1):
    A = lambda x: nu1*np.exp(-2*ka*x)
    xo, rin_[d] = argmax(lambda x: A(x)*P2(x, d)/(A(x)+P2(x, d)), 0, d)
    ratio = A(xo)/P2(xo, d)
    assert abs(ratio-ka/kap) < 1e-4
    assert abs(xo-(2*kap*d+np.log(nu1*kap/(nu2*ka)))/(2*(ka+kap))) < 1e-5
    if d == d0: x_in, r_in = xo, ratio
s_in = slope(rin_[d0], rin_[d1])
assert abs(s_in-2*ka*kap/(ka+kap)) < 1e-6
print(f"inelastic: Phi_in={Phi_in} eV, kappa1={ka:.5f} 1/nm, x opt(d0)={x_in:.5f} nm")
print(f"inelastic: P1/P2={r_in:.5f}, slope={s_in:.5f} 1/nm, slope/(2 kappa1)={s_in/(2*ka):.5f}")

# spin with double occupancy forbidden: states empty, up, down
def Rblock(x, d):
    p, q = P1(x)/P2(x, d), 1.0
    M = np.array([[1.0, 1.0, 1.0], [p, -q, 0], [p, 0, -q]])
    s = np.linalg.solve(M, [1.0, 0, 0])
    return P2(x, d)*(s[1]+s[2])
xb, Rb = argmax(lambda x: Rblock(x, d0), 0.5, d0-0.5)
assert abs(xb-xstar(d0)-np.log(2)/(4*kap)) < 1e-5 and abs(Rb/Rmax(d0)-np.sqrt(2)) < 1e-7
print(f"blockade: shift of x = {xb-xstar(d0):.5f} nm, peak/Rmax = {Rb/Rmax(d0):.5f}")

# 3D point trap
rho, z = 0.3, 0.5
weyl = quad(lambda q: q*j0(q*rho)*np.exp(-np.hypot(kap, q)*z)/np.hypot(kap, q), 0, 120, limit=400)[0]
assert abs(weyl/(np.exp(-kap*np.hypot(rho, z))/np.hypot(rho, z))-1) < 1e-6
def P3s(a, k, moment=0):   # rate times exp(2 kap a); moment=1 gives -dP/da on that scale
    p, w = nodes(0, k)
    kq = np.sqrt(kap**2+k*k-p*p)
    e = np.exp(-2*np.outer(np.atleast_1d(a), kq-kap))
    return 8*c*kap/(k*k+kap**2)/hbar*(e @ (w*p*p*(2*kq)**moment))
P3 = lambda a, k: P3s(a, k)[0]*np.exp(-2*kap*a)
def Fgreen(E, a, Ei):      # zero-range resonance function kappa(E)-kappa0-4 pi G_refl
    kE, k = np.sqrt((Phi-E)/c), np.sqrt((E+Ei)/c)
    p, w = nodes(0, k); kq = np.sqrt(kE**2+k*k-p*p)
    g = np.sum(w*p*(kq+1j*p)/(kq-1j*p)*np.exp(-2*kq*a)/kq)
    s, w = nodes(0, 40.0); kq = np.sqrt(kE**2+k*k+s*s)
    g += np.sum(w*s*(kq-s)/(kq+s)*np.exp(-2*kq*a)/kq)
    return kE-kap-g
for Ei, k in ((E1, k1), (E2, k2)):
    Er = brentq(lambda E: Fgreen(E, 1.0, Ei).real, -0.01, 0.01, xtol=1e-16)
    h = lambda E: abs(Fgreen(E, 1.0, Ei))**2-2*abs(Fgreen(Er, 1.0, Ei))**2
    fw = brentq(h, Er, Er+0.01, xtol=1e-16)-brentq(h, Er-0.01, Er, xtol=1e-16)
    assert abs(fw/(hbar*P3(1.0, k))-1) < 1e-3
    print(f"3D a=1 nm, E_i={Ei} eV: FWHM = {fw:.5e}, hbar P = {hbar*P3(1.0, k):.5e} eV")
aa = 10.0
assert abs(P3s(aa, k1)[0]*2*kap*aa/nu1-(1+1/(2*kap*aa)-kap/(2*aa*k1**2))) < 5e-4
x3, R3 = argmax(lambda x: 1/(1/P3(x, k1)+1/P3(d0-x, k2)), 0.5, d0-0.5)
b1 = P3s(x3, k1, 1)[0]/P3s(x3, k1)[0]
b2 = P3s(d0-x3, k2, 1)[0]/P3s(d0-x3, k2)[0]
assert abs(P3(x3, k1)/P3(d0-x3, k2)-b1/b2) < 1e-4
print(f"3D d0: x opt = {x3:.5f} nm, Rmax = {R3:.5e} 1/s")
print(f"3D d0: beta1 = {b1:.4f}, beta2 = {b2:.4f} 1/nm, P1/P2 = {P3(x3, k1)/P3(d0-x3, k2):.5f}")

Dt = 1e17
def lnG_tat(d):            # S/cm^2
    x = np.linspace(0, d, 1601)
    r = 1/(np.exp(kap*(2*x-d))/P3s(x, k1)+np.exp(kap*(d-2*x))/P3s(d-x, k2))
    return np.log(sc.e*Dt*simpson(r, x=x)*1e-7)-kap*d
def lnG_dir(d):            # S/cm^2
    p, w = nodes(0, k2)
    q1, kq = np.sqrt(k1**2-k2**2+p*p), np.sqrt(kap**2+k2**2-p*p)
    Tq = p/q1/abs(amp(q1, p, kq, d/2, d, 0.0))**2
    return np.log(sc.e**2/sc.h*np.sum(w*p*Tq)/(2*np.pi)*1e14)
loc = lambda f, d: (f(d-0.01)-f(d+0.01))/0.02
dl = 20.0
assert abs(loc(lnG_tat, dl)-(kap+1/dl)) < 1.5/dl**2
assert abs(loc(lnG_dir, dl)-(2*kap+1/dl)) < 1.5/dl**2
out("Dt", Dt, "cm^-3 eV^-1")
out("G_TAT/A at d0", np.exp(lnG_tat(d0)), "S/cm^2")
out("G_dir/A at d0", np.exp(lnG_dir(d0)), "S/cm^2")
for d in (d0, dl):
    st, sd = loc(lnG_tat, d), loc(lnG_dir, d)
    print(f"3D d={d} nm: slope TAT = {st:.4f}, direct = {sd:.4f} 1/nm, ratio = {st/sd:.4f}")
dc = brentq(lambda d: lnG_tat(d)-lnG_dir(d), 1.0, 3.0, xtol=1e-8)
assert lnG_tat(dc+0.2) > lnG_dir(dc+0.2) and lnG_tat(dc-0.2) < lnG_dir(dc-0.2)
out("crossover thickness", dc, "nm")
out("G/A of each channel at crossover", np.exp(lnG_dir(dc)), "S/cm^2")
print("ALL CHECKS PASSED")
```

Output:

```
m/m_e = 0.5 
Phi = 2 eV
E1 = 5 eV
E2 = 0.5 eV
d0 = 2.5 nm
d1 = 3 nm
c = 0.0761996 eV nm^2
kappa = 5.12317 1/nm
k1 = 8.10044 1/nm
k2 = 2.56158 1/nm
nu1 = 1.09814e+16 1/s
nu2 = 9.72331e+15 1/s
simulation inputs: P1=1.0, P2=0.3 (rate units), fL=0.8, fR=0.25
flux simulated = 0.12702 +- 0.00019, formula = 0.12692 rate units
half-window W = 0.02 eV
x=1.0 nm: Gamma pole = 2.57942e-04 eV, R exact = 2.04568e+09, formula = 2.04475e+09 1/s
x=1.25 nm: Gamma pole = 3.73273e-05 eV, R exact = 1.41252e+10, formula = 1.41252e+10 1/s
x=1.6 nm: Gamma pole = 6.32751e-04 eV, R exact = 8.31764e+08, formula = 8.32525e+08 1/s
300 K: kT=0.02585 eV, muL=0.02 eV, muR=-0.03 eV, fL-fR=0.44572
flux Landauer = 6.30537e+09, R(fL-fR) = 6.30755e+09 1/s
d=2.5 nm: x opt exact = 1.25593, x* = 1.25594 nm
d=2.5 nm: Rmax exact = 1.41513e+10, formula = 1.41513e+10 1/s
d=3.0 nm: x opt exact = 1.50594, x* = 1.50594 nm
d=3.0 nm: Rmax exact = 1.09223e+09, formula = 1.09223e+09 1/s
x*-d/2 = 0.0059374 nm
P1=P2 at x*, d0 = 2.83026e+10 1/s
Gamma at x*, d0 = 3.72582e-05 eV
peak T at x*, d0 = 1 
e Rmax at d0 = 2.26729 nA
direct prefactor T0 = 2.89123 
direct T at d0 = 2.16903e-11 
slope optimal trap, exact = 5.12317 1/nm
slope direct, exact = 10.2463 1/nm
slope ratio = 0.5 
decades per nm: trap 2.2250, direct 4.4499
slope trap fixed at x=1 nm, exact = 10.2357 1/nm
int R dx at d0 (1D) = 4.33887e+09 nm/s
effective width pi/(2 kappa) = 0.306606 nm
slope uniform traps (1D) = 5.12316 1/nm
inelastic: Phi_in=1.5 eV, kappa1=4.43679 1/nm, x opt(d0)=1.35363 nm
inelastic: P1/P2=0.86603, slope=4.75534 1/nm, slope/(2 kappa1)=0.53590
blockade: shift of x = 0.03382 nm, peak/Rmax = 1.41421
3D a=1 nm, E_i=5.0 eV: FWHM = 2.61021e-05, hbar P = 2.61015e-05 eV
3D a=1 nm, E_i=0.5 eV: FWHM = 1.21077e-05, hbar P = 1.21085e-05 eV
3D d0: x opt = 1.27759 nm, Rmax = 8.80228e+08 1/s
3D d0: beta1 = 11.0485, beta2 = 10.6275 1/nm, P1/P2 = 1.03961
Dt = 1e+17 cm^-3 eV^-1
G_TAT/A at d0 = 0.41025 S/cm^2
G_dir/A at d0 = 0.0117226 S/cm^2
3D d=2.5 nm: slope TAT = 5.4030, direct = 10.5440 1/nm, ratio = 0.5124
3D d=20.0 nm: slope TAT = 5.1719, direct = 10.2959 1/nm, ratio = 0.5023
crossover thickness = 1.80743 nm
G/A of each channel at crossover = 17.6795 S/cm^2
ALL CHECKS PASSED
```
